# Moving the saddle-point exciton: which knob, which way, how far?

**Question.** A model of a suspended graphene monolayer has its saddle-point pair energy at $E_s=$ 5.1 eV and its absorption peak at $E_p=$ 4.6 eV. Both are given for the exercise. How does the peak respond if one of the following is changed and the rest is held?

1. The attraction $U$ falls to 0.9 of its value.
2. One effective mass at the saddle grows by the factor 1.2.
3. $E_s$ rises by 0.1 eV.
4. The energy window $W$ of the saddle region grows by the factor 1.1.
5. The attraction becomes a repulsion of equal strength.
6. The damping doubles (asked for the absorption at $E_s$).

## 1. Model and conventions

- Pair energy near M, with $m_1,m_2>0$:
$$E_{\mathbf k}=E_s+\frac{\hbar^2k_1^2}{2m_1}-\frac{\hbar^2k_2^2}{2m_2}.$$
- Scaled momenta $\kappa_i=\hbar k_i/\sqrt{2m_i}$. Pairs kept: $|\kappa_1|+|\kappa_2|<\sqrt W$. Assumed window: $W=$ 2 eV.
- $g$ equivalent saddles, one common optical amplitude, independent of $\mathbf k$.
- Contact attraction: matrix element $-U/A$ between any two pairs, $A$ the area, $U>0$.
- Absorption means $S(E)=\mathrm{Im}\,\chi(E)$; optical prefactors are held constant.
- No damping until change 6.

**Joint density.** Put $\mu=\kappa_1+\kappa_2$, $\nu=\kappa_1-\kappa_2$. Then $E_{\mathbf k}-E_s=\mu\nu$, $d\kappa_1d\kappa_2=\tfrac12d\mu\,d\nu$, and the window is $|\mu|,|\nu|<\sqrt W$. At fixed $\varepsilon=E-E_s$ the integral over $\nu$ leaves $\tfrac12\int d\mu/|\mu|$ over $|\varepsilon|/\sqrt W<|\mu|<\sqrt W$, both signs. Per area,
$$J(E)=-J_0\ln\frac{|E-E_s|}{W},\qquad J_0=\frac{g\sqrt{m_1m_2}}{2\pi^2\hbar^2},\qquad |E-E_s|<W,$$
and $J=0$ outside.

**Free response.**
$$\chi_0(E)=\int\frac{J(E')\,dE'}{E'-E-i0},\qquad \mathrm{Im}\,\chi_0=\pi J .$$

**Attraction.** The contact term repeats the same $\chi_0$ at each order, so the series is geometric:
$$\chi=\chi_0+\chi_0U\chi_0+\dots=\frac{\chi_0}{1-U\chi_0},$$
where the closed form is the full resolvent of the model. Hence
$$S=\frac{\mathrm{Im}\,\chi_0}{(1-U\,\mathrm{Re}\,\chi_0)^2+(U\,\mathrm{Im}\,\chi_0)^2}.$$

## 2. Real part: the step

Let $s=|E-E_s|/W$ and $L=\ln(1/s)$, so $J=J_0L$. Reflection about $E_s$ flips the sign of $\mathrm{Re}\,\chi_0$. Write $\mathrm{Re}\,\chi_0=+J_0F$ below $E_s$ and $-J_0F$ above.

Fold the principal-value integral onto $0<t<1$, then set $t=se^{y}$:
$$F=2s\,P\!\!\int_0^1\frac{\ln t}{t^2-s^2}\,dt=P\!\!\int_{-\infty}^{L}\frac{y-L}{\sinh y}\,dy .$$

Differentiate in $L$. The end-point term vanishes, and the part from $-L$ to $L$ cancels by oddness:
$$\frac{dF}{dL}=\int_L^\infty\frac{dy}{\sinh y}=\ln\frac{1+s}{1-s}\equiv a .$$

For $L\to\infty$, $F\to\int_{-\infty}^{\infty}y\,dy/\sinh y=\pi^2/2$. Expand $a=2(s+s^3/3+\dots)$ and integrate:
$$F=\frac{\pi^2}{2}-2\sum_{n\ \rm odd}\frac{s^n}{n^2}=\frac{\pi^2}{2}-2\,\mathrm{Li}_2(s)+\tfrac12\mathrm{Li}_2(s^2).$$

- Across $E_s$, $\mathrm{Re}\,\chi_0$ jumps from $+\pi^2J_0/2$ to $-\pi^2J_0/2$: a step down by $\pi^2J_0$.
- $F$ falls from $\pi^2/2$ at $s=0$ to $\pi^2/4$ at $s=1$.

## 3. Line shape and peak condition

With $u=UJ_0$,
$$\frac{S}{J_0}=\frac{\pi L}{(1\mp uF)^2+\pi^2u^2L^2},\qquad \text{upper sign below }E_s,\ \text{lower sign above}.$$

Premise from here on: $0<u<2/\pi^2$, apart from the sign reversal in change 5. Then $1-uF>0$ throughout the window.

- **At $E_s$:** $L\to\infty$, so $S/J_0\le 1/(\pi u^2L)\to0$. The logarithmic peak of $J$ becomes a zero of $S$.
- **At equal distance from $E_s$:** the upper side has the larger denominator, so it absorbs less.

**Peak below $E_s$.** Set the $L$-derivative of $J_0/S$ to zero, using $dF/dL=a$. With $1-uF=urL$ this becomes $r^2+2ar-\pi^2=0$. The positive root is
$$r=q-a,\qquad q=\sqrt{\pi^2+a^2},$$
and the peak position follows from
$$\boxed{\ \frac1u=F+rL\ }$$

As $s$ grows, $F$, $L$ and $r=\pi^2/(q+a)$ all fall. The right side therefore decreases from $\infty$ to $\pi^2/4$, and there is one solution. $S$ vanishes at both ends of the interval $0<s<1$, so the solution is a maximum.

**Height.** Since $r^2+\pi^2=2qr$,
$$\frac{S_p}{J_0}=\frac{\pi}{2u^2L\,qr}.$$

**Bound above $E_s$.** From $x^2+y^2\ge2xy$ and $F\ge\pi^2/4$,
$$\frac{S}{J_0}\le\frac{1}{2u(1+u\pi^2/4)} .$$

## 4. Baseline

Shift $\delta=E_s-E_p=$ 0.500 eV, hence $s=$ 0.250 and $L=$ 1.39.

| $a$ | $q$ | $r$ | $F$ | $u=UJ_0$ | $S_p/J_0$ |
|---|---|---|---|---|---|
| 0.511 | 3.18 | 2.67 | 4.43 | 0.123 | 8.82 |

- The premise $u<2/\pi^2=$ 0.203 holds.
- At the peak, the attraction multiplies the free absorption by 2.02.
- At the mirror energy $E_s+\delta$ the factor is 0.374. Upper to lower absorption: 0.185.
- By the bound, no energy above $E_s$ absorbs more than 0.354 of the peak value.

The line is asymmetric: a main peak below $E_s$, a zero at $E_s$, and reduced absorption above.

## 5. Two response exponents

**Position.** Since $da/dL=-1/\sinh L$, the peak condition gives
$$\frac{d(1/u)}{dL}=q+\frac{rL}{q\sinh L}.$$
With $\delta=We^{-L}$ at fixed $W$,
$$\kappa\equiv\frac{d\ln\delta}{d\ln u}=\frac1u\left[q+\frac{rL}{q\sinh L}\right]^{-1}.$$

**Height.** At a maximum, moving $L$ has no first-order effect. The explicit $u$-dependence remains:
$$\lambda\equiv\frac{d\ln(S_p/J_0)}{d\ln u}=\frac{F-(q+a)L}{qL}.$$

Baseline: $\kappa=$ 2.14, $\lambda=$ −0.156.

- $\kappa>2$: a small relative change of $u$ changes the shift by more than twice as much.
- $\lambda<0$: at fixed energy near the peak, a small increase of $u$ raises the term $\pi^2u^2L^2$ in the denominator of $S/J_0$ by more than it lowers $(1-uF)^2$, so the peak becomes lower.

For a finite factor $c$ on $u$, the estimates are $\delta\to\delta c^{\kappa}$ and $S_p/J_0\to(S_p/J_0)c^{\lambda}$, with both exponents frozen at the baseline.

## 6. The changes

### Change 1: weaker attraction

Let a support enter the model as a reduction of $U$ to 0.9 of its value, with $E_s$, $W$ and $J_0$ held.

**Reasoning.** $1/u$ grows, so $L$ must grow and $s$ must fall. The peak moves **up** towards $E_s$. Since $\lambda<0$, it also becomes slightly **higher**. Estimated shift: 0.399 eV.

**Calculation.** The peak condition at the new $u$ gives $\delta=$ 0.394 eV. The peak rises by 106 meV to 4.706 eV. Its height is multiplied by 1.021; the estimate is 1.017.

**Inverse question.** To halve the shift, how far must $U$ fall? Put $L+\ln2$ into the peak condition: $U$ must fall to 0.759 of its value. Halving the shift does not require halving the attraction.

### Change 2: heavier mass

**Reasoning.** $J_0\propto\sqrt{m_1m_2}$, so $J_0$ and $u$ both grow by $\sqrt{m_1'/m_1}=$ 1.10. The position depends on $U$ and $J_0$ through their product, so the peak moves **down**, as it would for a stronger $U$. The height differs: $S_p$ carries an extra factor $J_0$, giving the exponent $1+\lambda>0$. The peak becomes **higher**.

**Calculation.** Estimate: $\delta=$ 0.608 eV. Peak condition: $\delta=$ 0.602 eV. The peak falls by 102 meV to 4.498 eV, and its height is multiplied by 1.08.

**Distinction.** A stronger $U$ giving the same $u$ puts the peak at the same energy, but multiplies its height by 0.990. Height separates the two causes; position does not.

### Change 3: higher saddle energy

**Reasoning.** $E$ and $E_s$ enter through $E-E_s$. With $U$, $J_0$ and $W$ held, the whole line moves rigidly **up**, one for one.

**Calculation.** $E_p$ moves from 4.6 eV to 4.700 eV. Shift and height are unchanged.

**Compensation.** Combine this with change 1. If the support also lowers $E_s$ by 106 meV, the peak stays at 4.6 eV although $U$ has fallen. A fixed peak energy therefore does not imply a fixed attraction.

### Change 4: wider window

**Reasoning.** The peak condition fixes $s=\delta/W$ from $u$ alone. With $U$ and $J_0$ held, $s$ stays and $\delta$ grows in proportion to $W$. The peak moves **down** at constant height.

**Calculation.** $\delta$ becomes 0.550 eV and the peak lies at 4.550 eV. The displacement is 50.0 meV.

### Change 5: repulsion instead of attraction

**Reasoning.** $\mathrm{Im}\,\chi_0$ is even about $E_s$ and $\mathrm{Re}\,\chi_0$ is odd. Replacing $U$ by $-U$ is therefore the same as reflecting the spectrum about $E_s$. The main peak moves **above** the saddle; the zero at $E_s$ remains.

**Calculation.** The peak goes to $E_s+\delta=$ 5.600 eV, a displacement of $2\delta=$ 1.00 eV, at unchanged height.

### Change 6: more damping, observed at $E_s$

Replace $E$ by $E+i\Gamma$ in $\chi_0$. Assumed starting value: $\Gamma=$ 50 meV. It is raised to 100 meV.

**Reasoning.** Damping averages the undamped spectrum over a Lorentzian of half width $\Gamma$. Without attraction, the spectrum at $E_s$ is a logarithmic peak, and averaging lowers it. With attraction, it is a zero, and averaging first fills it. The sign of the response can therefore reverse.

**Calculation.** At $E_s$ the real part vanishes by symmetry, and $\chi_0=iJ_0I$. With $\Lambda=\ln(W/\Gamma)$,
$$I=\int_{-\infty}^{\Lambda}\frac{\Lambda-y}{\cosh y}\,dy=\pi\Lambda+2\int_\Lambda^\infty\arctan(e^{-y})\,dy,$$
$$\frac{S(E_s)}{J_0}=\frac{I}{1+u^2I^2},\qquad
\frac{d\ln S(E_s)}{d\ln I}=\frac{1-u^2I^2}{1+u^2I^2}.$$

Here $dI/d\Lambda=2\arctan(e^\Lambda)>0$, so $I$ falls as $\Gamma$ grows. Hence $S(E_s)$ **rises** with damping while $uI>1$, and falls once $uI<1$.

| $\Gamma$ (meV) | $uI$ | $S(E_s)/J_0$, with $U$ | $S(E_s)/J_0$, $U=0$ |
|---|---|---|---|
| 50 | 1.43 | 3.82 | 11.6 |
| 100 | 1.17 | 4.02 | 9.51 |

Doubling $\Gamma$ raises the absorption at $E_s$ by 5.19 % with attraction and lowers it by 18.3 % without.

## 7. Summary of the undamped changes

Heights are relative to the baseline peak.

| Change | $E_p$ (eV) | Distance from $E_s$ (eV) | Height |
|---|---|---|---|
| baseline | 4.600 | 0.500 | 1 |
| weaker $U$ | 4.706 | 0.394 | 1.021 |
| heavier mass | 4.498 | 0.602 | 1.084 |
| higher $E_s$ | 4.700 | 0.500 | 1 |
| wider $W$ | 4.550 | 0.550 | 1 |
| $U\to-U$ | 5.600 | 0.500 | 1 |

**Rule for signs.** Find out first whether the change acts on $u$, on the energy scale $W$, or on the origin $E_s$. A larger $u$ pushes the peak down with exponent $\kappa$; a larger $W$ stretches the shift linearly; a larger $E_s$ carries the peak with it. The numerical sizes belong to the model with the assumed $W$ and, in change 6, the assumed starting $\Gamma$.